# Composition-dependent diffusivity from one diffusion-couple profile by the Boltzmann–Matano method: a numerical check

```python
# Result under test: for a step-like diffusion couple whose diffusivity D
# depends only on the atomic fraction c, one profile c(x) at time t gives
#   D(c*) = -(1/(2 t)) (dx/dc at c*) * integral_{c_R}^{c*} (x - x_M) dc,
# with the Matano plane x_M set by integral_{c_R}^{c_L} (x - x_M) dc = 0.
# x: depth (nm), t: anneal time (s), D: nm^2/s inside the program,
# c_L and c_R: left and right plateau fractions, c_L > c_R.
# Printed diffusivities are in 1e-16 cm^2/s (1 nm^2/s = 1e-14 cm^2/s).
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid, cumulative_trapezoid
from scipy.ndimage import gaussian_filter1d
from scipy.special import erfc


def recover(x, c, t, targets, c_left, c_right, h, plane_shift=0.0):
    """Return D, position, slope and integral at each target, and plane."""
    excess = c - c_right
    plane = x[0] + trapezoid(excess, x) / (c_left - c_right) + plane_shift
    running = cumulative_trapezoid(excess, x, initial=0.0)
    tail = running[-1] - running
    spacing = np.mean(np.diff(x))
    ordered = np.sort(c)          # monotone rearrangement of the profile
    reverse_x = x[::-1]
    rows = []
    for target in targets:
        first = np.interp(target + h, ordered, reverse_x)
        last = np.interp(target - h, ordered, reverse_x)
        middle = 0.5 * (first + last)
        half = max(0.5 * (last - first), 3.5 * spacing)
        chosen = np.abs(x - middle) <= half
        poly = np.polyfit((x[chosen] - middle) / half, c[chosen], 3)
        deriv = np.polyder(poly)
        u = (np.interp(target, ordered, reverse_x) - middle) / half
        for _ in range(6):        # Newton search for the crossing
            u -= (np.polyval(poly, u) - target) / np.polyval(deriv, u)
        position = middle + half * u
        slope = np.polyval(deriv, u) / half
        area = ((position - plane) * (target - c_right)
                + np.interp(position, x, tail))
        rows.append((-area / (2 * t * slope), position, slope, area))
    return np.array(rows).T, plane


def anneal(diffusivity, start, spacing, times):
    """Finite-volume solution of the diffusion equation, closed ends."""
    def rate(_, c):
        flux = np.zeros(len(c) + 1)
        face_c = 0.5 * (c[1:] + c[:-1])
        flux[1:-1] = -diffusivity(face_c) * np.diff(c) / spacing
        return -np.diff(flux) / spacing
    run = solve_ivp(rate, (0.0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-8, atol=1e-10, lband=1, uband=1)
    assert run.success
    return run.y.T


# Closed-form pair: logistic profile and the diffusivity it requires.
xs, ts = sp.symbols("x t", positive=True)
cs = 1 / (1 + sp.exp(xs / sp.sqrt(ts)))
entropy = -(cs * sp.log(cs) + (1 - cs) * sp.log(1 - cs))
ds = entropy / (2 * cs * (1 - cs))
residual = sp.diff(cs, ts) - sp.diff(ds * sp.diff(cs, xs), xs)
point = {xs: sp.Rational(7, 10), ts: sp.Rational(13, 10)}
residual_value = abs(float(residual.subs(point).evalf(40)))
rate_value = abs(float(sp.diff(cs, ts).subs(point).evalf(40)))
assert rate_value > 1e-2 and residual_value < 1e-20
grid = np.arange(-40, 40.001, 0.05)
logistic = 1 / (1 + np.exp(grid))
ct = np.array([0.1, 0.3, 0.5, 0.7, 0.9])
d_closed = -(ct*np.log(ct) + (1-ct)*np.log(1-ct)) / (2*ct*(1-ct))
found, _ = recover(grid, logistic, 1.0, ct, 1.0, 0.0, 0.04)
logistic_error = np.max(np.abs(found[0] / d_closed - 1))
assert logistic_error < 2e-3

# Synthetic SiGe couple; parameters are rough values for this regime.
D0, BETA = 0.01, 6.0
C_LEFT, C_RIGHT = 0.5, 0.0
T_ANNEAL, TEMPERATURE = 14400.0, 1273.0
LAYER, TOTAL, STEP = 500.0, 700.0, 0.5
targets = np.array([0.05, 0.15, 0.25, 0.35, 0.45])


def true_d(c):
    return D0 * np.exp(BETA * c)


depth = (np.arange(int(TOTAL / STEP)) + 0.5) * STEP
start = np.where(depth < LAYER, C_LEFT, C_RIGHT)
early, late = anneal(true_d, start, STEP, [T_ANNEAL / 4, T_ANNEAL])
end_change = max(abs(late[0] - C_LEFT), abs(late[-1] - C_RIGHT))
assert end_change < 1e-6

# Profiles at two times must coincide as functions of distance/sqrt(time).
inside = np.abs(depth - LAYER) < 190
scaled = np.interp(LAYER + (depth[inside] - LAYER) / 2, depth, early)
collapse = np.max(np.abs(scaled - late[inside]))
unscaled = np.max(np.abs(early - late))
assert collapse < 3e-3 and unscaled > 10 * collapse

clean, clean_plane = recover(depth, late, T_ANNEAL, targets,
                             C_LEFT, C_RIGHT, 0.02)
clean_error = np.max(np.abs(clean[0] / true_d(targets) - 1))
assert clean_error < 0.01
assert abs(clean_plane - LAYER) < 0.01

# Noisy measurement in 1 nm bins, with plateaus estimated from the data.
NOISE, DRAWS, WINDOW = 0.002, 200, 0.04
bins = depth.reshape(-1, 2).mean(axis=1)
binned = late.reshape(-1, 2).mean(axis=1)
rng = np.random.default_rng(7)
all_d, all_planes, narrow_d = [], [], []
for draw in range(DRAWS):
    data = binned + NOISE * rng.standard_normal(len(binned))
    left, right = data[:100].mean(), data[-100:].mean()
    result, plane = recover(bins, data, T_ANNEAL, targets,
                            left, right, WINDOW)
    narrow, _ = recover(bins, data, T_ANNEAL, [0.35],
                        left, right, WINDOW / 2)
    if draw == 0:
        single, single_plane = result, plane
        single_left, single_right = left, right
    all_d.append(result[0])
    all_planes.append(plane)
    narrow_d.append(narrow[0][0])
ratio = np.array(all_d) / true_d(targets)
bias, scatter = ratio.mean(axis=0) - 1, ratio.std(axis=0)
narrow_scatter = np.std(narrow_d) / true_d(0.35)
assert np.max(np.abs(bias)) < 0.06 and np.max(scatter) < 0.15
assert narrow_scatter > 1.5 * scatter[3]

# Misplaced Matano plane.
SHIFT = 2.0
shifted, _ = recover(depth, late, T_ANNEAL, targets, C_LEFT, C_RIGHT,
                     0.02, SHIFT)
shift_error = shifted[0] / clean[0] - 1
assert abs(shift_error[-1]) > abs(shift_error[0])

# Depth blur: constant-D law first, then the example at two times.
D_CONST, BLUR_TEST = 0.02, 5.0
flat = 0.25 * erfc((depth - 350) / np.sqrt(4 * D_CONST * T_ANNEAL))
smeared = gaussian_filter1d(flat, BLUR_TEST / STEP, mode="nearest",
                            truncate=6)
d_flat, _ = recover(depth, flat, T_ANNEAL, [0.25], 0.5, 0.0, 0.04)
d_smear, _ = recover(depth, smeared, T_ANNEAL, [0.25], 0.5, 0.0, 0.04)
added = d_smear[0][0] - d_flat[0][0]
assert abs(d_flat[0][0] / D_CONST - 1) < 2e-3
assert abs(added / (BLUR_TEST**2 / (2 * T_ANNEAL)) - 1) < 0.05
BLUR = 2.0
blur_bias = []
for profile, time in ((early, T_ANNEAL / 4), (late, T_ANNEAL)):
    blurred = gaussian_filter1d(profile, BLUR / STEP, mode="nearest",
                                truncate=6)
    sharp_d, _ = recover(depth, profile, time, [0.05], 0.5, 0.0, 0.02)
    blur_d, _ = recover(depth, blurred, time, [0.05], 0.5, 0.0, 0.02)
    blur_bias.append(blur_d[0][0] / sharp_d[0][0] - 1)
assert blur_bias[1] > 0 and blur_bias[0] > 2 * blur_bias[1]

# Composition-dependent atomic volume (rough lattice parameters, linear).
A_SI, A_GE = 0.543, 0.566


def volume(c):
    return ((A_SI + (A_GE - A_SI) * c) / A_SI) ** 3


material = anneal(lambda c: true_d(c) / volume(c)**2, start, STEP,
                  [T_ANNEAL])[0]
thickness = volume(material) * STEP
real_depth = np.cumsum(thickness) - thickness / 2
plain, _ = recover(real_depth, material, T_ANNEAL, targets, 0.5, 0.0, 0.02)
count = cumulative_trapezoid(1 / volume(material), real_depth, initial=0)
counted, _ = recover(count, material, T_ANNEAL, targets, 0.5, 0.0, 0.02)
volume_error = plain[0] / true_d(targets) - 1
corrected = counted[0] * volume(targets)**2 / true_d(targets) - 1
assert np.max(np.abs(corrected)) < 0.01
assert np.max(np.abs(volume_error)) > 2 * np.max(np.abs(corrected))

# Rough sizes of temperature and strain effects.
ENERGY, DT, STRAIN_ENERGY, RESIDUAL = 4.65, 5.0, 18.0, 0.001
k_ev = constants.k / constants.e
kt = k_ev * TEMPERATURE
hot = np.exp(ENERGY / kt - ENERGY / (k_ev * (TEMPERATURE + DT))) - 1
misfit = (A_GE - A_SI) * C_LEFT / A_SI
strain_small = np.exp(STRAIN_ENERGY * RESIDUAL / kt) - 1
strain_full = np.exp(STRAIN_ENERGY * misfit / kt)

print(f"anneal: {T_ANNEAL:.0f} s at {TEMPERATURE:.0f} K, kT = {kt:.4f} eV")
print(f"plateaus c_L = {C_LEFT}, c_R = {C_RIGHT} (Ge atomic fraction)")
print(f"layers: SiGe {LAYER:.0f} nm, Si {TOTAL-LAYER:.0f} nm; "
      f"solver cell {STEP} nm")
print(f"input D0 = {100*D0:.2f} (1e-16 cm2/s), exponent factor {BETA}")
print(f"input D at c_L = {100*true_d(C_LEFT):.2f} (1e-16 cm2/s)")
print(f"sqrt(D t): {np.sqrt(D0*T_ANNEAL):.1f} nm at c_R, "
      f"{np.sqrt(true_d(C_LEFT)*T_ANNEAL):.1f} nm at c_L")
print(f"logistic test, largest relative error {logistic_error:.1e}")
print("logistic test: c, closed-form D, recovered D (dimensionless)")
for a, b, d in zip(ct, d_closed, found[0]):
    print(f"  {a:.1f}  {b:.4f}  {d:.4f}")
print(f"largest end-composition change {end_change:.1e}")
print(f"profile mismatch t/4 vs t: scaled {collapse:.1e}, "
      f"unscaled {unscaled:.3f}")
print(f"noise-free: plane {clean_plane:.3f} nm, "
      f"largest D error {100*clean_error:.3f} %")
print(f"noise {NOISE} in c, bins {bins[1]-bins[0]:.0f} nm, "
      f"window h = {WINDOW}, draws {DRAWS}")
print(f"first draw: plateaus {single_left:.5f}, {single_right:.5f}; "
      f"plane {single_plane:.2f} nm")
print(f"plane over all draws: mean {np.mean(all_planes):.2f} nm, "
      f"scatter {np.std(all_planes):.2f} nm")
print("first draw: c, depth (nm), slope (1/nm), integral (nm)")
for i, a in enumerate(targets):
    print(f"  {a:.2f}  {single[1][i]:.2f}  {single[2][i]:.6f}  "
          f"{single[3][i]:.3f}")
print("c, true D, first-draw D (1e-16 cm2/s), mean bias %, scatter %")
for i, a in enumerate(targets):
    print(f"  {a:.2f}  {100*true_d(a):.3f}  {100*single[0][i]:.3f}  "
          f"{100*bias[i]:+.1f}  {100*scatter[i]:.1f}")
print(f"scatter at c=0.35 with h = {WINDOW/2}: {100*narrow_scatter:.1f} %")
print(f"plane moved {SHIFT:+.0f} nm: D changes {100*shift_error[0]:+.1f} % "
      f"at c=0.05, {100*shift_error[-1]:+.1f} % at c=0.45")
print(f"constant-D blur test: sigma {BLUR_TEST} nm, D {100*D_CONST:.1f}, "
      f"added {100*added:.4f},")
print(f"  predicted {100*BLUR_TEST**2/(2*T_ANNEAL):.4f} (1e-16 cm2/s)")
print(f"blur sigma {BLUR} nm, D bias at c=0.05: "
      f"{100*blur_bias[0]:+.1f} % at t/4, {100*blur_bias[1]:+.1f} % at t")
print(f"rough lattice parameters: Si {A_SI} nm, Ge {A_GE} nm")
print(f"atomic volume at c_L relative to Si: {volume(C_LEFT):.4f}")
print(f"volume change ignored: D error {100*volume_error[0]:+.1f} % "
      f"at c=0.05, {100*volume_error[-1]:+.1f} % at c=0.45")
print(f"volume corrected: largest D error "
      f"{100*np.max(np.abs(corrected)):.2f} %")
print(f"rough activation energy {ENERGY} eV: {DT:+.0f} K changes D by "
      f"{100*hot:+.0f} %")
print(f"rough strain coefficient {STRAIN_ENERGY:.0f} eV per unit strain")
print(f"strain {100*RESIDUAL:.1f} %: D changes by {100*strain_small:.0f} %")
print(f"full misfit {100*misfit:.1f} %: D changes by factor "
      f"{strain_full:.0f}")
print("no test failed")
```

Printed output:

```
anneal: 14400 s at 1273 K, kT = 0.1097 eV
plateaus c_L = 0.5, c_R = 0.0 (Ge atomic fraction)
layers: SiGe 500 nm, Si 200 nm; solver cell 0.5 nm
input D0 = 1.00 (1e-16 cm2/s), exponent factor 6.0
input D at c_L = 20.09 (1e-16 cm2/s)
sqrt(D t): 12.0 nm at c_R, 53.8 nm at c_L
logistic test, largest relative error 9.8e-05
logistic test: c, closed-form D, recovered D (dimensionless)
  0.1  1.8060  1.8061
  0.3  1.4544  1.4546
  0.5  1.3863  1.3864
  0.7  1.4544  1.4546
  0.9  1.8060  1.8061
largest end-composition change 8.7e-12
profile mismatch t/4 vs t: scaled 5.0e-05, unscaled 0.158
noise-free: plane 500.000 nm, largest D error 0.086 %
noise 0.002 in c, bins 1 nm, window h = 0.04, draws 200
first draw: plateaus 0.49965, 0.00008; plane 500.00 nm
plane over all draws: mean 500.03 nm, scatter 0.20 nm
first draw: c, depth (nm), slope (1/nm), integral (nm)
  0.05  539.86  -0.005838  2.313
  0.15  526.75  -0.008273  5.612
  0.25  512.59  -0.005325  7.613
  0.35  490.11  -0.003508  7.844
  0.45  440.58  -0.001161  4.816
c, true D, first-draw D (1e-16 cm2/s), mean bias %, scatter %
  0.05  1.350  1.376  +0.9  4.1
  0.15  2.460  2.355  +0.1  6.7
  0.25  4.482  4.964  -1.3  5.6
  0.35  8.166  7.764  -1.2  4.0
  0.45  14.880  14.398  -1.1  2.5
scatter at c=0.35 with h = 0.02: 14.2 %
plane moved +2 nm: D changes -4.3 % at c=0.05, -18.4 % at c=0.45
constant-D blur test: sigma 5.0 nm, D 2.0, added 0.0868,
  predicted 0.0868 (1e-16 cm2/s)
blur sigma 2.0 nm, D bias at c=0.05: +8.6 % at t/4, +2.2 % at t
rough lattice parameters: Si 0.543 nm, Ge 0.566 nm
atomic volume at c_L relative to Si: 1.0649
volume change ignored: D error +2.4 % at c=0.05, -0.8 % at c=0.45
volume corrected: largest D error 0.08 %
rough activation energy 4.65 eV: +5 K changes D by +18 %
rough strain coefficient 18 eV per unit strain
strain 0.1 %: D changes by 18 %
full misfit 2.1 %: D changes by factor 32
no test failed
```
